# Odd and even trap chains: coherent transmission at the trap level: verification in Python

```python
"""
Result under test: N identical traps (level eps0, neighbour hopping t) whose end
traps couple with equal constant widths Gamma to two electrodes transmit, at
electron energy E = eps0,
    T = 1                                     for odd N,
    T = [4 Gamma t / (4 t^2 + Gamma^2)]^2     for even N, whatever the length.
Symbols: x = E - eps0, g = Gamma/2, P_n = determinant of (x - H) for n isolated
traps. Energies are in eV, lengths in nm. Conductance = (2 e^2/h) T.
Transmission is computed by matching waves in explicit leads and by matrix
inversion, and is compared with the closed formulas.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def wave_matching(n, x, hop, gamma, lead_hop, lead_energy):
    """Reflection and transmission from the site equations of lead-chain-lead.

    lead_energy is the electron energy measured from the lead band centre;
    the contact bond is chosen to give the width gamma at that energy.
    """
    k = np.arccos(-lead_energy / (2 * lead_hop))
    phase = np.exp(1j * k)
    bond = np.sqrt(gamma * lead_hop / (2 * np.sin(k)))
    m = np.zeros((n + 2, n + 2), complex)   # unknowns: r, c_1..c_n, tau
    rhs = np.zeros(n + 2, complex)
    m[0, 0] = lead_energy + lead_hop * phase
    m[0, 1] = -bond
    rhs[0] = -(lead_energy + lead_hop / phase)
    for j in range(1, n + 1):
        m[j, j] = x
        if j > 1:
            m[j, j - 1] = -hop
        if j < n:
            m[j, j + 1] = -hop
    m[1, 0] = -bond
    rhs[1] = bond
    m[n, n + 1] = -bond
    m[n + 1, n] = -bond
    m[n + 1, n + 1] = lead_energy + lead_hop * phase
    sol = np.linalg.solve(m, rhs)
    return abs(sol[0])**2, abs(sol[-1])**2


def green_transmission(detuning, hop, gamma_l, gamma_r, hop2=0.0):
    """Wide-band transmission; detuning[sample, site] = E - site level."""
    detuning = np.atleast_2d(detuning)
    samples, n = detuning.shape
    a = np.zeros((samples, n, n), complex)
    i = np.arange(n)
    a[:, i, i] = detuning
    a[:, i[:-1], i[1:]] = -hop
    a[:, i[1:], i[:-1]] = -hop
    if n > 2:
        a[:, i[:-2], i[2:]] = -hop2
        a[:, i[2:], i[:-2]] = -hop2
    a[:, 0, 0] += 0.5j * gamma_l
    a[:, -1, -1] += 0.5j * gamma_r
    green = np.linalg.inv(a)
    return gamma_l * gamma_r * abs(green[:, 0, -1])**2


def uniform(n, x, hop, gamma):
    x = np.atleast_1d(x)
    return green_transmission(np.repeat(x[:, None], n, axis=1), hop, gamma, gamma)


def isolated_det(n, x, hop):
    previous, current = 0.0, 1.0
    if n == -1:
        return previous
    for _ in range(n):
        previous, current = current, x * current - hop**2 * previous
    return current


def closed_transmission(n, x, hop, gamma):
    g = gamma / 2
    s = isolated_det(n, x, hop) + g**2 * isolated_det(n - 2, x, hop)
    return 1 / (1 + (s / (2 * g * hop**(n - 1)))**2)


def even_law(hop, gamma):
    return (4 * gamma * hop / (4 * hop**2 + gamma**2))**2


def chain_matrix(n, hop):
    return hop * (np.eye(n, k=1) + np.eye(n, k=-1))


def unit_peaks(n, hop, gamma):
    h = chain_matrix(n, hop)
    h[-1, -2] = h[-2, -1] = np.sqrt(hop**2 - gamma**2 / 4)
    return np.linalg.eigvalsh(h)


# --- parity law against wave matching, for both signs of the hopping
for hop in (1.0, -0.7):
    for gamma in (0.15, 1.1, 2.0, 5.0):
        for n in range(1, 14):
            refl, trans = wave_matching(n, 0.0, hop, gamma, 3.0, 0.0)
            expected = 1.0 if n % 2 else even_law(hop, gamma)
            assert abs(refl + trans - 1) < 1e-9
            assert abs(trans - expected) < 1e-9

# --- transmission at every energy; the lead band is wide but finite
for n in range(1, 9):
    for x in (-2.3, -0.8, 0.13, 0.6, 1.7):
        trans = wave_matching(n, x, 1.0, 0.9, 1e5, x)[1]
        assert abs(trans - closed_transmission(n, x, 1.0, 0.9)) < 1e-4
        assert abs(trans - uniform(n, x, 1.0, 0.9)[0]) < 1e-4

# --- determinant identity from explicit symbolic determinants
xs, ts = sp.symbols("x t")


def symbolic_det(n):
    if n == 0:
        return sp.Integer(1)
    mat = sp.Matrix(n, n, lambda i, j: xs if i == j else
                    (-ts if abs(i - j) == 1 else 0))
    return sp.expand(mat.det(method="berkowitz"))


dets = [symbolic_det(n) for n in range(7)]
for n in range(2, 7):
    assert sp.expand(dets[n - 1]**2 - dets[n] * dets[n - 2] - ts**(2*n - 2)) == 0

# --- N distinct unit peaks for Gamma < 2|t|; one at x = 0 only for odd N
for n in range(2, 10):
    peaks = unit_peaks(n, 1.0, 0.8)
    assert np.min(np.diff(peaks)) > 1e-3
    assert np.max(abs(uniform(n, peaks, 1.0, 0.8) - 1)) < 1e-9
    assert (np.min(abs(peaks)) < 1e-9) == (n % 2 == 1)

# --- even chains are best matched at Gamma = 2|t|
gammas = np.linspace(0.2, 6.0, 581)
for n in (2, 6):
    scan = np.array([uniform(n, 0.0, 1.0, w)[0] for w in gammas])
    assert abs(gammas[np.argmax(scan)] - 2.0) < 0.011
    assert abs(scan.max() - 1) < 1e-6

# --- isolated levels, and width/spacing at the centre of long weak chains
for n in (3, 4, 9):
    levels = np.sort(2 * np.cos(np.pi * np.arange(1, n + 1) / (n + 1)))
    assert np.allclose(np.linalg.eigvalsh(chain_matrix(n, 1.0)), levels)
weak = 0.02
for n in (40, 80):
    h = chain_matrix(n, 1.0).astype(complex)
    h[0, 0] -= 0.5j * weak
    h[-1, -1] -= 0.5j * weak
    ev = np.linalg.eigvals(h)
    pair = ev[np.argsort(abs(ev.real))[:2]]
    spacing = abs(pair[0].real - pair[1].real)
    width = -2 * pair[0].imag
    assert abs(width * (n + 1) / (4 * weak) - 1) < 0.01
    assert abs(spacing * (n + 1) / (2 * np.pi) - 1) < 0.01
    assert abs(width / spacing / (2 * weak / np.pi) - 1) < 0.01

# --- unequal contacts
for n in range(1, 9):
    wl, wr, hop = 0.4, 1.3, 0.8
    got = green_transmission(np.zeros((1, n)), hop, wl, wr)[0]
    if n % 2:
        want = 4 * wl * wr / (wl + wr)**2
    else:
        want = wl * wr * hop**2 / (hop**2 + wl * wr / 4)**2
    assert abs(got - want) < 1e-10

# --- worked example: rough parameters of a trap path in thin SiO2
hop, gamma, spacing_nm = 0.15, 0.10, 0.5
quantum_uS = 2 * const.e**2 / const.h * 1e6
print(f"trap hopping t = {hop:.2f} eV, contact width Gamma = {gamma:.2f} eV")
print(f"trap spacing = {spacing_nm:.2f} nm")
print(f"coupling ratio r = Gamma/(2t) = {gamma / (2 * hop):.4f}")
print(f"conductance quantum 2e^2/h = {quantum_uS:.3f} uS")
for n in range(1, 9):
    print(f"N={n}: T at trap level = {uniform(n, 0.0, hop, gamma)[0]:.6f}")
for n in (3, 4):
    value = uniform(n, 0.0, hop, gamma)[0]
    cond = value * quantum_uS
    lev = np.linalg.eigvalsh(chain_matrix(n, hop)) + 0.0
    pk = unit_peaks(n, hop, gamma) + 0.0
    print(f"N={n}: oxide thickness (N+1)a = {(n + 1) * spacing_nm:.1f} nm")
    print(f"N={n}: G = {cond:.2f} uS, resistance = {1e3 / cond:.2f} kOhm")
    print(f"N={n}: isolated levels (eV):", " ".join(f"{abs(v) if abs(v) < 1e-9 else v:.4f}" for v in lev))
    print(f"N={n}: unit-peak energies (eV):", " ".join(f"{abs(v) if abs(v) < 1e-9 else v:.4f}" for v in pk))

# thermal smearing with the Fermi level at the trap level
boltzmann = const.k / const.e
thermal = {}
for temp in (300.0, 398.0):
    kt = boltzmann * temp
    x = np.linspace(-30 * kt, 30 * kt, 6001)
    weight = 1 / (4 * kt * np.cosh(x / (2 * kt))**2)
    dx = x[1] - x[0]
    assert abs(np.sum(weight) * dx - 1) < 1e-6
    for n in (3, 4, 15, 16):
        thermal[n, temp] = np.sum(weight * uniform(n, x, hop, gamma)) * dx
    print(f"{temp:.0f} K: kT = {kt:.4f} eV; thermal mean T for N=3,4,15,16:",
          " ".join(f"{thermal[n, temp]:.4f}" for n in (3, 4, 15, 16)))
    short_gap = abs(thermal[3, temp] - thermal[4, temp])
    long_gap = abs(thermal[15, temp] - thermal[16, temp])
    assert long_gap < short_gap

# finite bias: uniform field along the path, zero temperature
for bias in (0.1, 1.0):
    energy = np.linspace(-bias / 2, bias / 2, 2001)
    means = []
    for n in (3, 4):
        potential = bias * (0.5 - np.arange(1, n + 1) / (n + 1))
        curve = green_transmission(energy[:, None] - potential, hop, gamma, gamma)
        step = energy[1] - energy[0]
        means.append((curve.sum() - 0.5 * (curve[0] + curve[-1])) * step / bias)
    print(f"bias {bias:.1f} V: I/V in units 2e^2/h, N=3,4: {means[0]:.4f} {means[1]:.4f}")

# tunnelling estimate of hopping and of second-neighbour hopping
barrier, mass_ratio = 3.0, 0.5
decay = np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) / const.hbar * 1e-9
factor = np.exp(-decay * spacing_nm)
hop2 = hop * factor
print(f"barrier = {barrier:.1f} eV, tunnelling mass = {mass_ratio:.1f} m_e")
print(f"decay constant = {decay:.3f} 1/nm, factor per spacing = {factor:.4f}")
print(f"hopping scale barrier*factor = {barrier * factor:.3f} eV")
second = [green_transmission(np.zeros((1, n)), hop, gamma, gamma, hop2)[0] for n in (3, 4)]
print(f"second-neighbour hopping = {hop2:.5f} eV: T for N=3,4 = {second[0]:.4f} {second[1]:.4f}")

# one contact half as strong
half = [green_transmission(np.zeros((1, n)), hop, gamma, gamma / 2)[0] for n in (3, 4)]
print(f"right width halved: T for N=3,4 = {half[0]:.4f} {half[1]:.4f}")

# electrode band edge close to the electron energy, same width at that energy
lead_hop, above_edge = 1.0, 0.1
lead_energy = -2 * lead_hop + above_edge
k_edge = np.arccos(-lead_energy / (2 * lead_hop))
shift = -gamma / 2 / np.tan(k_edge)
edge = []
for n in (3, 4):
    refl, trans = wave_matching(n, 0.0, hop, gamma, lead_hop, lead_energy)
    assert abs(refl + trans - 1) < 1e-9
    edge.append(trans)
print(f"lead band width = {4 * lead_hop:.1f} eV, energy above edge = {above_edge:.1f} eV")
print(f"end-trap level shift = {shift:.4f} eV: T for N=3,4 = {edge[0]:.4f} {edge[1]:.4f}")

# Coulomb repulsion, lattice relaxation and thermal level fluctuations,
# the last taken as classical, frozen and independent from trap to trap
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # e^2 in eV nm (Gaussian)
eps_fast, eps_static, radius = 2.1, 3.9, spacing_nm / 2
repulsion = coulomb / (eps_static * spacing_nm)
relaxation = coulomb / (2 * radius) * (1 / eps_fast - 1 / eps_static)
sigma = np.sqrt(2 * relaxation * boltzmann * 300.0)
print(f"dielectric constants: fast = {eps_fast:.1f}, static = {eps_static:.1f}")
print(f"neighbour repulsion (static screening) = {repulsion:.3f} eV")
print(f"trap radius = {radius:.2f} nm, lattice relaxation energy = {relaxation:.3f} eV")
print(f"classical estimate of level fluctuation, no zero-point motion (rms, 300 K) = {sigma:.3f} eV")
print(f"contact time hbar/Gamma = {const.hbar / (gamma * const.e) * 1e15:.2f} fs")
rng = np.random.default_rng(12345)
for n in (3, 4):
    values = green_transmission(rng.normal(0, sigma, (40000, n)), hop, gamma, gamma)
    error = values.std() / np.sqrt(values.size)
    print(f"N={n}: mean T with these fluctuations = {values.mean():.3f} +- {error:.3f}, "
          f"median = {np.median(values):.3f}")

print("finished without a failed check")
```

Output:

```
trap hopping t = 0.15 eV, contact width Gamma = 0.10 eV
trap spacing = 0.50 nm
coupling ratio r = Gamma/(2t) = 0.3333
conductance quantum 2e^2/h = 77.481 uS
N=1: T at trap level = 1.000000
N=2: T at trap level = 0.360000
N=3: T at trap level = 1.000000
N=4: T at trap level = 0.360000
N=5: T at trap level = 1.000000
N=6: T at trap level = 0.360000
N=7: T at trap level = 1.000000
N=8: T at trap level = 0.360000
N=3: oxide thickness (N+1)a = 2.0 nm
N=3: G = 77.48 uS, resistance = 12.91 kOhm
N=3: isolated levels (eV): -0.2121 0.0000 0.2121
N=3: unit-peak energies (eV): -0.2062 0.0000 0.2062
N=4: oxide thickness (N+1)a = 2.5 nm
N=4: G = 27.89 uS, resistance = 35.85 kOhm
N=4: isolated levels (eV): -0.2427 -0.0927 0.0927 0.2427
N=4: unit-peak energies (eV): -0.2390 -0.0888 0.0888 0.2390
300 K: kT = 0.0259 eV; thermal mean T for N=3,4,15,16: 0.7379 0.4964 0.5933 0.5919
398 K: kT = 0.0343 eV; thermal mean T for N=3,4,15,16: 0.6736 0.5354 0.5864 0.5863
bias 0.1 V: I/V in units 2e^2/h, N=3,4: 0.8051 0.4143
bias 1.0 V: I/V in units 2e^2/h, N=3,4: 0.0806 0.0457
barrier = 3.0 eV, tunnelling mass = 0.5 m_e
decay constant = 6.275 1/nm, factor per spacing = 0.0434
hopping scale barrier*factor = 0.130 eV
second-neighbour hopping = 0.00651 eV: T for N=3,4 = 0.9833 0.3628
right width halved: T for N=3,4 = 0.8889 0.1994
lead band width = 4.0 eV, energy above edge = 0.1 eV
end-trap level shift = -0.1521 eV: T for N=3,4 = 0.0975 0.9580
dielectric constants: fast = 2.1, static = 3.9
neighbour repulsion (static screening) = 0.738 eV
trap radius = 0.25 nm, lattice relaxation energy = 0.633 eV
classical estimate of level fluctuation, no zero-point motion (rms, 300 K) = 0.181 eV
contact time hbar/Gamma = 6.58 fs
N=3: mean T with these fluctuations = 0.310 +- 0.001, median = 0.214
N=4: mean T with these fluctuations = 0.251 +- 0.001, median = 0.159
finished without a failed check
```
